Field–temperature phase diagram of an antiferroelectric capacitor film: a two-amplitude model

1. Two sublattices, two amplitudes

Consider a uniform antiferroelectric oxide film between ideal electrodes in a memory capacitor. It has two sublattices, each filling half the volume, with polarisations P₁ and P₂ along the film normal. The field E couples to the mean polarisation P = (P₁ + P₂)/2. The staggered amplitude A = (P₁ − P₂)/2 is the order parameter: A ≠ 0 in the antiferroelectric phase and A = 0 in the phase that a strong field induces, here called the polarised phase.

The free energy per volume at fixed temperature T and field E is taken as

G = ½α₀(T − T₀)A² + ¼βA⁴ + ½aP² + ½γP²A² − EP.

The coefficients α₀, β, a and γ are positive and independent of temperature. In the polarised phase the minimum over P gives P = χE with χ = 1/a, so χ has the unit F/m. Since γ > 0, polarisation and staggered order raise each other's energy cost.

The model film has these assumed parameters:

T₀ = 500 K
α₀ = 6 × 10⁶ V m/(C K)
β = 3 × 10¹⁰ V m⁵/C³
γ = 5 × 10¹⁰ V m⁵/C³
a = 10⁹ V m/C

Its thickness is d = 10 nm, and the voltage across it is V = Ed. All numbers below belong to this model film.

2. Reduction to one variable

Define the scales

P_t = √(aβ/2)/γ, E_t = aP_t, T₀ − T_t = aβ/(2γα₀).

For the model film P_t = 0.0775 C/m², E_t = 0.0775 V/nm and T_t = 450 K. With the reduced quantities

p = P/P_t, f = E/E_t, u = γA²/a, r = (T₀ − T)/(T₀ − T_t),

the free energy becomes

G/(aP_t²) = ½u² − ½ru + ½(1 + u)p² − fp.

At fixed u the minimum over p lies at p = f/(1 + u). Inserting it leaves a function of one variable u ≥ 0:

g(u) = ½[u² − ru − f²/(1 + u)].

Cooling raises r. The value r = 0 is T₀, and r = 1 is T_t.

3. The phase diagram in closed form

Compare a state with staggered order to the polarised phase at u = 0:

g(u) − g(0) = u Q(u)/[2(1 + u)], with Q(u) = u² + (1 − r)u + f² − r.

The antiferroelectric phase is stable exactly when Q is negative for some u > 0. Take f ≥ 0; negative fields follow by symmetry.

Case 0 < r ≤ 1. Q increases with u for u > 0, so it takes negative values if and only if f² < r. As f² approaches r from below, the interval of u with Q < 0 shrinks to zero, and A vanishes continuously. The boundary f² = r reads in physical units

T_N(E) = T₀ − γχ²E²/α₀, for E ≤ E_t.

A field of 0.04 V/nm lowers the transition temperature of the model film by 13.3 K.

Case r > 1. The minimum of Q lies at u = (r − 1)/2, where Q = f² − (r + 1)²/4. The two phases therefore have equal energy at

f_c = (1 + r)/2, with u = (r − 1)/2 on the antiferroelectric side.

The order parameter jumps, so the transition is first order. The polarisation jumps from p = f_c/(1 + u) = 1 to p = f_c. Along the whole first-order line the antiferroelectric side thus has P = P_t, and the line is straight:

E_c(T) = ½E_t[1 + (T₀ − T)/(T₀ − T_t)].

The parabola and the straight line meet at r = 1, f = 1 with equal slope df/dr = ½. This is the tricritical point (T_t, E_t), where the transition changes from continuous to first order.

4. Slope of the first-order line

The entropy density is S = −∂G/∂T = −½α₀A². Let Δ denote the polarised phase minus the antiferroelectric phase. On the line

ΔS = ½α₀A² = α₀au/(2γ) and ΔP = P_t(f_c − 1) = P_t u,

with u = (r − 1)/2. The ratio is independent of u:

−ΔS/ΔP = −α₀a/(2γP_t) = −α₀γP_t/β.

The second form uses P_t² = aβ/(2γ²). Differentiating E_c(T) gives the same value, so dE_c/dT = −ΔS/ΔP holds along the line. This is the Clausius–Clapeyron relation for the pair (T, E).

For the model film the coexistence voltage falls by 0.00775 V per kelvin of heating. At T = 300 K, where r = 4.00, the polarisation jump at coexistence is 0.116 C/m². The field-induced transition then absorbs the heat TΔS = 27.0 J/cm³.

5. Spinodals and the double loop

Now assume that the film stays uniform and remains in a local minimum of G until that minimum disappears. The derivative of g is

g′(u) = [f² − (1 + u)²(r − 2u)]/[2(1 + u)²].

Return field. The polarised state u = 0 is a local minimum while g′(0) > 0, that is f² > r. On lowering the field it loses stability at

f_A = √r.

Forward field. Antiferroelectric states obey f² = (1 + u)²(r − 2u). For r > 1 the right side has its maximum at u = (r − 1)/3. Above that maximum no antiferroelectric minimum exists, so on raising the field the film switches at

f_F = q^(3/2), with q = (2 + r)/3.

Just before switching, p = √q. The order of the three fields follows from

f_c² − f_A² = (r − 1)²/4,
f_F² − f_c² = (r − 1)²/12 + (r − 1)³/27.

Both differences are positive for r > 1, hence E_A < E_c < E_F. Near the tricritical point the loop width grows quadratically on cooling: f_F − f_A → (r − 1)²/6 as r → 1.

Fields of the model film in V/nm:

T (K) | E_A | E_c | E_F
400 | 0.110 | 0.116 | 0.119
350 | 0.134 | 0.155 | 0.167
300 | 0.155 | 0.194 | 0.219

At E = 0 the film is back in the antiferroelectric phase with P = 0. Because G is unchanged when P and E both change sign, a bipolar sweep traces a second loop at negative field. The result is a double loop, with jumps at ±E_F on increasing |E| and at ±E_A on decreasing |E|.

6. Energy put in and energy returned

The electrical work per volume on the polarisation is ∫E dP. The vacuum term ½ε₀E² is returned in full and is left out of the balance. The efficiency is the returned work divided by the supplied work.

Start with an ideal square loop: P = 0 in the antiferroelectric phase, P = ΔP in the polarised phase, and vertical jumps at E_F and E_A. Charging up to E_F costs E_FΔP. Discharging returns E_AΔP. The efficiency is E_A/E_F.

In the two-amplitude model the branches have a slope, and this contributes further work. Eliminating u gives f = p(1 + r/2 − p²/2) on the antiferroelectric branch and f = p on the polarised branch. Let the sweep stop at E_F, just after switching. The supplied work is

W_in = E_tP_t(q³ − ⅜q²).

On the way back the film jumps at f_A = √r from p = √r to the antiferroelectric branch at

p_A = ½[√(r + 8) − √r].

Integrating f over p along the return path gives

W_out = E_tP_t[½(q³ + r) − ½√r p_A + p_A⁴/8].

At 300 K the model film takes up 39.0 J/cm³ and returns 31.8 J/cm³. The return jump alone supplies E_AΔP = 15.2 J/cm³, with ΔP taken at that jump; the sloped branches supply the rest. The efficiency is 0.816, larger than the ratio E_A/E_F = 0.707 of a square loop with the same switching fields.

7. Comparison with the general statement

Add a term ¼bP⁴ with b ≥ 0 to G. In the polarised phase the polarisation P₀ now follows from E = aP₀ + bP₀³. Write s = A² and minimise over P at fixed s. Because G is stationary in P,

dG/ds = ½[α₀(T − T₀) + βs + γP²],
dP/ds = −γP/(a + γs + 3bP²).

Setting dG/ds = 0 at s = 0 gives the temperature at which the polarised phase loses stability on cooling:

T_N(E) = T₀ − γP₀²/α₀.

To lowest order in E, P₀ = χE, and the parabola of section 3 returns. With b = 0 that parabola holds up to E_t.

The second derivative at s = 0 is

d²G/ds² = ½[β − 2γ²P₀²/(a + 3bP₀²)].

If it is positive at T_N, A grows continuously from zero. If it is negative, a state with finite A already has lower energy at T_N, and the transition is first order. The change occurs at

β = 2γ²P₀²/(a + 3bP₀²), or P₀² = aβ/(2γ² − 3bβ).

This requires 2γ² > 3bβ. For b = 0 it gives P₀ = P_t, in agreement with section 3. With an assumed b = 10¹⁰ V m⁵/C³, the tricritical point of the model film moves to 439 K and 0.0918 V/nm. It thus lies at lower temperature and higher field than for b = 0.

The relation dE/dT = −ΔS/ΔP does not depend on the form of G. Along a coexistence line both phases have equal G, and dG = −S dT − P dE in each, so ΔS dT + ΔP dE = 0. The straight line of section 3 is the special form this relation takes for b = 0.

8. Worked exercise: which temperatures allow switching?

A supply provides V = 2 V. Find the temperatures at which it drives the model film with b = 0 from the antiferroelectric to the polarised phase by a spinodal jump.

Solution. The condition is E_F d ≤ V. Setting f_F = V/(E_t d) and solving for r gives

r = 3[V/(E_t d)]^(2/3) − 2.

The result is r = 3.65, which corresponds to T = 318 K. Since E_F falls on heating, the supply switches the film from this temperature up to T_t = 450 K. Between T_t and T₀ the same supply removes the staggered order continuously, because the field needed there is below E_t.